# Fitting Dill C and the Clearing Threshold from Base-Loading Data: verification in Python

```python
"""
Result under test: clearing doses E at known strong-base loadings Q obey
    E = -(1/C) ln(1 - (Q + Ht)/G0),
and a least-squares fit of ln E yields C and Ht with correlation
    rho = sum(g) / sqrt(n sum(g^2)),  g = exp(x)/x,  x = C E.
C  : Dill generation constant, cm2/mJ
Ht : free-acid concentration needed for clearing, mmol/L
G0 : initial acid-generator concentration, mmol/L
Q  : strong-base loading, mmol/L;  E : incident clearing dose, mJ/cm2
All doses are synthetic; the parameters are round, rough values for a
248 nm chemically amplified resist.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.special import expit
from scipy.constants import centi, milli, nano, micro


def exposure(u):
    """Dimensionless exposure x = C E at converted fraction u."""
    return -np.log1p(-u)


def sensitivity(u):
    """Derivative of ln(exposure) with respect to u."""
    return 1.0 / ((1.0 - u) * exposure(u))


def clearing_dose(C, Ht, Q, G0):
    return exposure((Q + Ht) / G0) / C


def profile_scan(doses, Q, G0):
    """Sum of squares after elimination of C, on a grid of Ht/G0."""
    q = Q / G0
    h = (1.0 - q.max()) * expit(np.linspace(-12.0, 12.0, 401))
    r = np.log(doses) - np.log(exposure(q + h[:, None]))
    r -= r.mean(axis=1, keepdims=True)
    return h, np.sum(r**2, axis=1)


def fit(doses, Q, G0):
    q, y = Q / G0, np.log(doses)
    h_grid, ssr = profile_scan(doses, Q, G0)
    k = int(np.argmin(ssr))
    if k in (0, len(h_grid) - 1):
        raise ValueError("threshold not determined: minimum at scan edge")

    def stationarity(h):
        r = y - np.log(exposure(q + h))
        return np.sum((r - r.mean()) * sensitivity(q + h))

    h = brentq(stationarity, h_grid[k - 1], h_grid[k + 1], xtol=1e-14)
    C = np.exp(np.mean(np.log(exposure(q + h)) - y))
    return C, h * G0


def uncertainties(Ht, Q, G0, rel_error):
    """Relative sd of C, absolute sd of Ht, and their correlation."""
    g = sensitivity((Q + Ht) / G0)
    rho = g.sum() / np.sqrt(len(g) * np.sum(g**2))
    sd_lnC = rel_error / np.sqrt(len(g) * (1.0 - rho**2))
    return sd_lnC, G0 * sd_lnC / np.sqrt(np.mean(g**2)), rho


def integrated_clearing_dose(C, Ht, Q, G0, K=1.0e6):
    """Integrate generation; find free acid by equilibrium with the base.
    K is the neutralization constant in L/mmol, large for a strong base."""
    def excess_acid(E, state):
        acid = G0 - state[0]
        p = 1.0 + K * (Q - acid)
        free = (-p + np.sqrt(p * p + 4.0 * K * acid)) / (2.0 * K)
        return free - Ht
    excess_acid.terminal = True
    sol = solve_ivp(lambda E, state: -C * state, (0.0, 100.0), [G0],
                    method="DOP853", rtol=1e-11, atol=1e-11,
                    max_step=1.0, events=excess_acid)
    return sol.t_events[0][0]


def repeated_fits(C, Ht, Q, G0, rel_error, count, rng):
    mean_dose = clearing_dose(C, Ht, Q, G0)
    return np.array([fit(mean_dose * np.exp(rel_error *
                     rng.standard_normal(len(Q))), Q, G0)
                     for _ in range(count)])


# Synthetic experiment
G0, C_true, Ht_true, rel_error = 80.0, 0.04, 6.0, 0.02
Q = np.array([0.0, 5.0, 10.0, 15.0, 20.0, 30.0])
rng = np.random.default_rng(12)
ideal = clearing_dose(C_true, Ht_true, Q, G0)
data = np.round(ideal * np.exp(rel_error * rng.standard_normal(len(Q))), 2)

# Forward law against integration of the generation equation
integrated = np.array([integrated_clearing_dose(C_true, Ht_true, b, G0)
                       for b in Q])
forward_error = np.max(np.abs(integrated / ideal - 1.0))
assert forward_error < 1e-5

# Fit, recovery and comparison with a general two-parameter optimizer
assert np.allclose(fit(ideal, Q, G0), (C_true, Ht_true), rtol=1e-7)
C_fit, Ht_fit = fit(data, Q, G0)
direct = least_squares(
    lambda p: np.log(clearing_dose(np.exp(p[0]), p[1], Q, G0) / data),
    [np.log(0.02), 10.0], bounds=([-10.0, 1e-6], [5.0, 49.9]),
    xtol=1e-13, ftol=1e-13, gtol=1e-13)
assert np.allclose((np.exp(direct.x[0]), direct.x[1]),
                   (C_fit, Ht_fit), rtol=1e-5)
sd_lnC, sd_Ht, rho = uncertainties(Ht_fit, Q, G0, rel_error)
assert abs(np.log(C_fit / C_true)) < 4 * sd_lnC
assert abs(Ht_fit - Ht_true) < 4 * sd_Ht
fitted = clearing_dose(C_fit, Ht_fit, Q, G0)
residual = np.log(data / fitted)
scatter = np.sqrt(np.sum(residual**2) / (len(Q) - 2))
_, ssr = profile_scan(data, Q, G0)
minima = int(np.sum((ssr[1:-1] < ssr[:-2]) & (ssr[1:-1] < ssr[2:])))

# Covariance from finite differences of the integrated clearing dose
step = 1e-3
jac = np.array([[
    np.log(integrated_clearing_dose(C_fit * np.exp(step), Ht_fit, b, G0) /
           integrated_clearing_dose(C_fit * np.exp(-step), Ht_fit, b, G0))
    / (2 * step),
    np.log(integrated_clearing_dose(C_fit, Ht_fit + step, b, G0) /
           integrated_clearing_dose(C_fit, Ht_fit - step, b, G0))
    / (2 * step)] for b in Q])
cov = rel_error**2 * np.linalg.inv(jac.T @ jac)
assert np.allclose([np.sqrt(cov[0, 0]), np.sqrt(cov[1, 1]),
                    cov[0, 1] / np.sqrt(cov[0, 0] * cov[1, 1])],
                   [sd_lnC, sd_Ht, rho], rtol=1e-3)

# Covariance and prediction error from repeated synthetic experiments
trials = repeated_fits(C_fit, Ht_fit, Q, G0, rel_error, 3000, rng)
mc_sd_lnC = np.std(np.log(trials[:, 0]), ddof=1)
mc_sd_Ht = np.std(trials[:, 1], ddof=1)
mc_rho = np.corrcoef(trials.T)[0, 1]
assert abs(mc_sd_lnC / sd_lnC - 1) < 0.07
assert abs(mc_sd_Ht / sd_Ht - 1) < 0.07
assert abs(mc_rho - rho) < 0.025
Q_new = 25.0
g_new = sensitivity((Q_new + Ht_fit) / G0) / G0
independent_var = sd_lnC**2 + (g_new * sd_Ht)**2
pred_sd = np.sqrt(independent_var - 2 * g_new * rho * sd_lnC * sd_Ht)
pred_sd_no_cov = np.sqrt(independent_var)
mc_pred_sd = np.std(np.log(clearing_dose(trials[:, 0], trials[:, 1],
                                         Q_new, G0)), ddof=1)
assert abs(mc_pred_sd / pred_sd - 1) < 0.07
assert pred_sd < pred_sd_no_cov

# Same number of loadings, confined to the upper half of the range
Q_high = np.linspace(15.0, 30.0, 6)
high = uncertainties(Ht_fit, Q_high, G0, rel_error)
small_error = 0.002
high_trials = repeated_fits(C_fit, Ht_fit, Q_high, G0, small_error, 1500, rng)
high_small = uncertainties(Ht_fit, Q_high, G0, small_error)
assert abs(np.std(high_trials[:, 1], ddof=1) / high_small[1] - 1) < 0.10
assert abs(np.corrcoef(high_trials.T)[0, 1] - high_small[2]) < 0.005
assert high[2] > rho and high[1] > sd_Ht

# Two loadings: one minimum of the dose ratio, hence a false solution
u_grid = np.linspace(0.001, 0.999, 2001)
assert np.all(np.diff(sensitivity(u_grid), 2) > 0)
u_min = minimize_scalar(sensitivity, bounds=(0.01, 0.99), method="bounded",
                        options={"xatol": 1e-10}).x
assert abs(exposure(u_min) - 1.0) < 1e-5
q_low, q_top = Q[0] / G0, Q[-1] / G0
h_edge = 1.0 - q_top


def log_ratio(h):
    return np.log(exposure(q_top + h) / exposure(q_low + h))


h_turn = brentq(lambda h: sensitivity(q_top + h) - sensitivity(q_low + h),
                1e-6, h_edge - 1e-9)
h_turn_search = minimize_scalar(log_ratio, bounds=(1e-6, h_edge - 1e-9),
                                method="bounded",
                                options={"xatol": 1e-10}).x
assert abs(h_turn - h_turn_search) < 1e-5
h_false = brentq(lambda h: log_ratio(h) - np.log(ideal[-1] / ideal[0]),
                 h_turn, h_edge - 1e-12, xtol=1e-15)
Ht_false = h_false * G0
C_false = exposure(q_low + h_false) / ideal[0]
false_doses = clearing_dose(C_false, Ht_false, Q, G0)
assert np.allclose(false_doses[[0, -1]], ideal[[0, -1]], rtol=1e-7)
assert abs(np.log(false_doses[3] / ideal[3])) > 10 * rel_error

# Straight-line approximation, with equal relative dose weights
slope, intercept = np.polyfit(Q, ideal, 1, w=1.0 / ideal)
C_line, Ht_line = 1.0 / (G0 * slope), intercept / slope
Q_tiny = np.array([0.0, 0.01, 0.02, 0.03])
E_tiny = clearing_dose(C_true, 0.01, Q_tiny, G0)
s_tiny, i_tiny = np.polyfit(Q_tiny, E_tiny, 1, w=1.0 / E_tiny)
assert np.allclose((1.0 / (G0 * s_tiny), i_tiny / s_tiny),
                   (C_true, 0.01), rtol=2e-3)

# Sizes of neglected effects, using noise-free doses
thickness_nm, absorption_per_um, index = 400.0, 0.4, 1.75
optical_depth = absorption_per_um * thickness_nm * nano / micro
top_reflection = ((index - 1) / (index + 1))**2
bottom_fraction = (1 - top_reflection) * np.exp(-optical_depth)
C_incident, Ht_incident = fit(ideal / bottom_fraction, Q, G0)
assert np.allclose((C_incident, Ht_incident),
                   (C_true * bottom_fraction, Ht_true), rtol=1e-7)
substrate_reflection, diffusion_nm, wavelength_nm = 0.005, 20.0, 248.0
period_nm = wavelength_nm / (2 * index)
wave_before = 2 * np.sqrt(substrate_reflection)
wave_after = wave_before * np.exp(
    -0.5 * (2 * np.pi * diffusion_nm / period_nm)**2)
C_gen, Ht_gen = fit(ideal, Q, 1.05 * G0)
C_loss, Ht_loss = fit(clearing_dose(C_true, Ht_true, 0.9 * Q, G0), Q, G0)
background = 1.0
C_back, Ht_back = fit(clearing_dose(C_true, Ht_true, Q + background, G0),
                      Q, G0)
assert np.allclose((C_back, Ht_back), (C_true, Ht_true + background),
                   rtol=1e-7)
drifting = Ht_true * (1 + 0.1 * Q / Q.max())
C_drift, Ht_drift = fit(clearing_dose(C_true, drifting, Q, G0), Q, G0)

# Report
C_to_SI = centi**2 / milli
print(f"Generator concentration G0: {G0:.1f} mmol/L")
print(f"Chosen C: {C_true:.4f} cm2/mJ; chosen Ht: {Ht_true:.3f} mmol/L")
print(f"Relative dose error (1 sd): {100*rel_error:.1f} %")
print("Q mmol/L | ideal E | data E | fitted E mJ/cm2 | x | g | resid %")
x_fit = exposure((Q + Ht_fit) / G0)
g_fit = sensitivity((Q + Ht_fit) / G0)
for row in zip(Q, ideal, data, fitted, x_fit, g_fit, 100 * residual):
    print("{:5.1f} {:8.3f} {:7.2f} {:8.3f} {:8.4f} {:8.3f} {:7.2f}"
          .format(*row))
print(f"Largest relative forward-law difference: {forward_error:.1e}")
print(f"Interior minima in profile scan: {minima}")
print(f"Fitted C: {C_fit:.5f} +/- {C_fit*sd_lnC:.5f} cm2/mJ")
print(f"Fitted C in SI: {C_fit*C_to_SI:.6f} m2/J")
print(f"Fitted Ht: {Ht_fit:.3f} +/- {sd_Ht:.3f} mmol/L")
print(f"Relative sd of C: {100*sd_lnC:.2f} %")
print(f"Correlation of C and Ht: {rho:.4f}")
print(f"Sum g: {g_fit.sum():.3f}; sum g^2: {np.sum(g_fit**2):.2f}")
print(f"Residual scatter, n-2 divisor: {100*scatter:.2f} %")
print(f"Repeated fits: sd C {100*mc_sd_lnC:.2f} %, "
      f"sd Ht {mc_sd_Ht:.3f} mmol/L, correlation {mc_rho:.4f}")
print(f"Predicted E at Q={Q_new:.0f} mmol/L: "
      f"{clearing_dose(C_fit, Ht_fit, Q_new, G0):.3f} mJ/cm2")
print(f"Prediction sd: {100*pred_sd:.2f} %; covariance dropped: "
      f"{100*pred_sd_no_cov:.2f} %; repeated fits: {100*mc_pred_sd:.2f} %")
print("High-loading design, mmol/L:", " ".join(f"{b:.0f}" for b in Q_high))
print(f"High-loading design, linearized: sd C {100*high[0]:.2f} %, "
      f"sd Ht {high[1]:.3f} mmol/L, correlation {high[2]:.4f}")
print(f"Least sensitivity g: {sensitivity(u_min):.4f} at u={u_min:.4f}")
print(f"Two-loading turning threshold: {h_turn*G0:.3f} mmol/L")
print(f"False two-loading solution: C {C_false:.4f} cm2/mJ, "
      f"Ht {Ht_false:.3f} mmol/L")
print(f"At Q={Q[3]:.0f} mmol/L: false E {false_doses[3]:.3f}, "
      f"ideal E {ideal[3]:.3f} mJ/cm2")
print(f"Straight-line fit to ideal doses: C {C_line:.5f} cm2/mJ, "
      f"Ht {Ht_line:.3f} mmol/L")
print(f"Rough film: {thickness_nm:.0f} nm, absorption "
      f"{absorption_per_um:.2f} /um, index {index:.2f}")
print(f"Top reflection: {100*top_reflection:.2f} %; "
      f"bottom/incident dose: {bottom_fraction:.4f}")
print(f"Incident-dose C for true local C: {C_incident:.5f} cm2/mJ")
print(f"Standing wave: substrate reflectivity "
      f"{100*substrate_reflection:.1f} %, period {period_nm:.1f} nm")
print(f"Wave amplitude away from film surfaces before/after {diffusion_nm:.0f} nm diffusion: "
      f"{100*wave_before:.1f} / {100*wave_after:.1f} %")
print(f"G0 overstated by 5 %: C {C_gen:.5f} cm2/mJ, Ht {Ht_gen:.3f} mmol/L")
print(f"10 % of base lost: C {C_loss:.5f} cm2/mJ, Ht {Ht_loss:.3f} mmol/L")
print(f"Background base {background:.1f} mmol/L: C {C_back:.5f} cm2/mJ, "
      f"Ht {Ht_back:.3f} mmol/L")
print(f"Threshold rises 10 % over loadings: C {C_drift:.5f} cm2/mJ, "
      f"Ht {Ht_drift:.3f} mmol/L")
print("done: every assertion held")
```

Running it gives:

```
Generator concentration G0: 80.0 mmol/L
Chosen C: 0.0400 cm2/mJ; chosen Ht: 6.000 mmol/L
Relative dose error (1 sd): 2.0 %
Q mmol/L | ideal E | data E | fitted E mJ/cm2 | x | g | resid %
  0.0    1.949    1.95    1.967   0.0778   13.889   -0.85
  5.0    3.698    3.78    3.734   0.1478    7.845    1.22
 10.0    5.579    5.66    5.635   0.2230    5.605    0.45
 15.0    7.612    7.72    7.690   0.3043    4.455    0.39
 20.0    9.826   10.15    9.927   0.3929    3.770    2.22
 30.0   14.946   14.59   15.101   0.5976    3.042   -3.44
Largest relative forward-law difference: 1.9e-07
Interior minima in profile scan: 2
Fitted C: 0.03958 +/- 0.00065 cm2/mJ
Fitted C in SI: 0.003958 m2/J
Fitted Ht: 5.990 +/- 0.178 mmol/L
Relative sd of C: 1.65 %
Correlation of C and Ht: 0.8687
Sum g: 38.605; sum g^2: 329.16
Residual scatter, n-2 divisor: 2.20 %
Repeated fits: sd C 1.64 %, sd Ht 0.176 mmol/L, correlation 0.8652
Predicted E at Q=25 mmol/L: 12.382 mJ/cm2
Prediction sd: 1.07 %; covariance dropped: 1.81 %; repeated fits: 1.07 %
High-loading design, mmol/L: 15 18 21 24 27 30
High-loading design, linearized: sd C 6.18 %, sd Ht 1.350 mmol/L, correlation 0.9912
Least sensitivity g: 2.7183 at u=0.6321
Two-loading turning threshold: 34.278 mmol/L
False two-loading solution: C 0.5025 cm2/mJ, Ht 49.956 mmol/L
At Q=15 mmol/L: false E 3.326, ideal E 7.612 mJ/cm2
Straight-line fit to ideal doses: C 0.03176 cm2/mJ, Ht 4.797 mmol/L
Rough film: 400 nm, absorption 0.40 /um, index 1.75
Top reflection: 7.44 %; bottom/incident dose: 0.7888
Incident-dose C for true local C: 0.03155 cm2/mJ
Standing wave: substrate reflectivity 0.5 %, period 70.9 nm
Wave amplitude away from film surfaces before/after 20 nm diffusion: 14.1 / 2.9 %
G0 overstated by 5 %: C 0.03754 cm2/mJ, Ht 5.914 mmol/L
10 % of base lost: C 0.04595 cm2/mJ, Ht 6.884 mmol/L
Background base 1.0 mmol/L: C 0.04000 cm2/mJ, Ht 7.000 mmol/L
Threshold rises 10 % over loadings: C 0.03897 cm2/mJ, Ht 5.846 mmol/L
done: every assertion held
```
